# Sheet and contact resistance from transistors of several channel lengths

A uniform conducting sheet carrying current between two parallel edges has a resistance proportional to its length $L$ and inversely proportional to its width $W$. The only dimensionless combination of these lengths is $L/W$, the number of squares in series, so the sheet is described by one resistance per square, $R_{\rm sh}$. If the channel is uniform along its length, lengthening it inserts more of the same sheet and leaves the contacts unchanged. The measured resistance must then be

$$R(L)=R_C+\frac{R_{\rm sh}L}{W},\qquad(1)$$

where $R_C$ is the resistance of both contacts together. Dimensions also restrict $R_C$. Let a contact overlap the sheet by a length $d$ and pass current through an interface of specific resistance $r_c$, in $\Omega\,{\rm m^2}$. From $r_c$ and $R_{\rm sh}$ one can form one length, $L_T=\sqrt{r_c/R_{\rm sh}}$, and one width-normalised resistance, $\sqrt{R_{\rm sh}r_c}$. Hence $R_CW=\sqrt{R_{\rm sh}r_c}\,F(d/L_T)$. It remains to find $F$ and to establish when a transistor channel may be treated as a uniform sheet.

Take a staggered thin-film transistor, with the gate on one side of the film and source and drain on the other. The film is patterned to width $W$, gate leakage is negligible, and the potential varies slowly along the channel compared with its variation across the dielectric. Voltages are written as magnitudes, so the formulas serve p-channel devices too. With the source at zero, channel potential $V(x)$ and gate capacitance per area $C$, the mobile charge per area is $C(V_G-V_T-V)$. For constant mobility $\mu$, the current from drain to source is

$$I=W\mu C\,(V_G-V_T-V)\frac{dV}{dx}.$$

The current is the same at every $x$ in the channel. Integrating from the source end, at potential $V_a$, to the drain end, at $V_b$, gives

$$\frac{IL}{W}=\mu C\left[(V_G-V_T)(V_b-V_a)-\frac{V_b^2-V_a^2}{2}\right].$$

Since $V_b^2-V_a^2=(V_b-V_a)(V_b+V_a)$, the channel resistance is

$$R_{\rm ch}=\frac{V_b-V_a}{I}=\frac{L}{W\mu C\left[V_G-V_T-(V_a+V_b)/2\right]}.\qquad(2)$$

If each contact is a lumped resistor $R_C/2$, then $V_a=IR_C/2$ and $V_b=V_D-IR_C/2$. Their mean is $V_D/2$, whatever the current. The natural variable is therefore the mid-channel overdrive

$$U=V_G-V_T-\frac{V_D}{2},\qquad R_{\rm sh}=\frac{1}{\mu CU}.\qquad(3)$$

For equal lumped contacts, (1) then holds at finite drain bias as long as the channel is not pinched off, that is, while $V_b<V_G-V_T$.

Real contacts are distributed, and the sheet beneath them also changes with bias. Symmetry limits the resulting error. Measure potentials from the midpoint between source and drain, so that the two metals sit at $-V_D/2$ and $+V_D/2$, and hold $U$ fixed. Reversing $V_D$ produces the mirror image of the same device, with the current reversed. Thus $I$ is an odd function of $V_D$, $R=V_D/I$ is even, and for a smooth response the first correction to $R$ is of order $V_D^2$. If $V_G-V_T$ is held fixed instead, and $R_{\rm sh}$ is assigned to that voltage, the relative error is approximately $V_D/[2(V_G-V_T)]$, which is linear in the bias.

For small $V_D$, the sheet under a contact has the same constant $R_{\rm sh}$ as the channel. Let $s$ be the distance from the channel edge into the contact, $v(s)$ the magnitude of the voltage between sheet and metal, and $i(s)$ the magnitude of the current still in the sheet. Ohm's law along the sheet and the loss of current through the interface give

$$i=-\frac{W}{R_{\rm sh}}\frac{dv}{ds},\qquad \frac{di}{ds}=-\frac{Wv}{r_c}.$$

These are the equations of a transmission line with series resistance and shunt conductance. Differentiating the first and inserting the second gives

$$-\frac{W}{R_{\rm sh}}\frac{d^2v}{ds^2}=-\frac{Wv}{r_c}\quad\Longrightarrow\quad\frac{d^2v}{ds^2}=\frac{v}{L_T^2}.$$

No current leaves the far end of the sheet, so $dv/ds=0$ at $s=d$. The solution with edge voltage $v_0$ is

$$v(s)=v_0\frac{\cosh[(d-s)/L_T]}{\cosh(d/L_T)}.$$

Its derivative at $s=0$ is $-(v_0/L_T)\tanh(d/L_T)$, so the current entering from the channel is $i(0)=Wv_0\tanh(d/L_T)/(R_{\rm sh}L_T)$. One contact has resistance $v_0/i(0)$. Using $R_{\rm sh}L_T=\sqrt{R_{\rm sh}r_c}$ and adding two equal contacts,

$$R_C=\frac{2\sqrt{R_{\rm sh}r_c}}{W}\coth\frac{d}{L_T}.\qquad(4)$$

The unknown function is $F=2\coth(d/L_T)$. For $d\gg L_T$ the hyperbolic cotangent tends to one, and more overlap no longer helps because the current has already left the sheet. For $d\ll L_T$, $\coth(d/L_T)\approx L_T/d$, and each contact has resistance $R_{\rm sh}L_T^2/(Wd)=r_c/(Wd)$: the whole interface conducts uniformly.

To extract the quantities, plot $R$ against $L$ at one value of $U$. The slope times $W$ is $R_{\rm sh}$, and the value at $L=0$ is $R_C$. Extended to $R=0$, the line reaches $L=-L_0$, with

$$L_0=\frac{R_CW}{R_{\rm sh}}=2L_T\coth\frac{d}{L_T}.\qquad(5)$$

For known $d$ this determines $L_T$ uniquely. With $y=d/L_T$, the derivative of $L_T\coth(d/L_T)$ with respect to $L_T$ is $\coth y+y/\sinh^2y$, which is positive, and the function runs from zero to infinity. Then $r_c=R_{\rm sh}L_T^2$. In a staggered device this $r_c$ includes transport across the film thickness as well as the metal interface, and $d$ is the length over which gate and contact overlap. This last step needs the sheet under the contacts to match that in the channel. If it does not, (1) can still give $R_{\rm sh}$ and $R_C$, but (5) no longer gives the true $L_T$.

With more than two lengths, minimise $\sum_i(R_i-a-mL_i)^2$ over the intercept $a$ and slope $m$. Setting the derivative with respect to $a$ to zero gives $a=\bar R-m\bar L$, where bars denote means over the $N$ devices. The derivative with respect to $m$ gives $\sum_iL_i(R_i-a-mL_i)=0$. Subtracting $\bar L$ times the first condition leaves $\sum_i(L_i-\bar L)R_i=mS$, where $S=\sum_i(L_i-\bar L)^2$. Substituting $m$ into $a$,

$$R_C=\sum_iw_iR_i,\qquad w_i=\frac1N-\frac{\bar L(L_i-\bar L)}{S}.\qquad(6)$$

The weights of the longest devices are negative, so the intercept is a difference of large resistances. For independent errors $\sigma_i$ in the $R_i$, its variance is $\sum_iw_i^2\sigma_i^2$.

Consider a transistor with $\mu=1\ {\rm cm^2/Vs}$, a 100 nm dielectric of relative permittivity 3.9, $W=1000\ {\rm \mu m}$, $d=10\ {\rm \mu m}$ and $r_c=0.2\ \Omega\,{\rm cm^2}$. Six channel lengths run from 10 to 100 µm, at $U=20$ V, $V_D=0.05$ V and 300 K. The thresholds rise from 1.0 V in the shortest device to 3.0 V in the longest, and each gate voltage is adjusted to keep $U$ equal. The currents come from a numerical solution of the nonlinear sheet, including its distributed contacts, rather than from (1).

The shortest device carries 1.973 µA and has $R=25.342\ {\rm k\Omega}$; the longest has 155.658 kΩ. These two points already give

$$\frac{155.658-25.342}{100-10}=1.448\ {\rm k\Omega/\mu m},\qquad 25.342-10(1.448)=10.86\ {\rm k\Omega}.$$

The fit to all six gives the same values. Multiplying the slope by 1000 µm yields $R_{\rm sh}=1.448\ {\rm M\Omega}$ per square. With $C=34.53\ {\rm nF/cm^2}$, equation (3) returns $\mu=1.00\ {\rm cm^2/Vs}$. The contact resistance, 10.86 kΩ, corresponds to $R_CW=1.09\ {\rm k\Omega\,cm}$, and $L_0=7.50$ µm. Equation (5) gives $L_T=3.72$ µm, and hence $r_c=0.200\ \Omega\,{\rm cm^2}$, the value put in.

The current profile follows from the cosh solution: $i(s)/i(0)=\sinh[(d-s)/L_T]/\sinh(d/L_T)$. Here 64.3 % of the current crosses the interface within one transfer length of the channel edge. A very long contact would give $1-1/e$, or 63.2 %, so the 10 µm overlap is close to the long-contact limit.

Ignoring the contacts would assign all of $R$ to the channel. Since (1) and (5) give $R=R_{\rm sh}(L+L_0)/W$, the apparent mobility is

$$\mu_{\rm app}=\frac{L}{WCUR}=\mu\frac{L}{L+L_0}.$$

For the shortest channel this is $10/17.50=0.571\ {\rm cm^2/Vs}$; for the longest it is 0.930. The apparent rise with length is caused here by the contacts, since the film has the same mobility throughout.

The overdrive must be equal because both parts of $R$ depend on it. At fixed $r_c$, $R_{\rm sh}\propto U^{-1}$, and for long overlap $R_C\propto\sqrt{R_{\rm sh}}\propto U^{-1/2}$. A small overdrive error $\delta U_i$ therefore changes the resistance by

$$\delta R_i\approx-\left(R_{{\rm ch},i}+\frac{R_C}{2}\right)\frac{\delta U_i}{U}.\qquad(7)$$

Suppose the six devices are instead measured at one common gate voltage, chosen so that their mean overdrive is still 20 V. The shortest then has 1 V too much overdrive and the longest 1 V too little. Inserting (7) into (6) predicts an intercept shift of −3.15 kΩ. The fit to the numerically solved currents gives $R_C=7.66$ kΩ, a shift of −3.20 kΩ, or −29 % relative to the equal-overdrive value. The slope gives 1.542 MΩ per square, 6.5 % too high. For long contacts $r_c\approx(R_CW)^2/(4R_{\rm sh})$, so the inferred specific resistance falls to about $0.095\ \Omega\,{\rm cm^2}$, less than half the input. The trend of threshold with length gives this error its sign and puts it near the largest value these thresholds can produce. The same thresholds in random order would still scatter the intercept, by 1.7 kΩ rms (16 %) according to (6) and (7), but with no preferred sign.

The way in which $V_T$ is found matters for the same reason. One method extends the tangent of the $I(V_G)$ curve to zero current. Let $\rho=R_C/R_{\rm ch}=L_0/L$. From (7), at fixed small $V_D$, $d\ln I/d\ln U=(1+\rho/2)/(1+\rho)$. The tangent meets zero current at $V_G=V_T+V_D/2+\Delta V_T$, so after subtracting $V_D/2$ the apparent threshold is displaced by

$$\Delta V_T=U-U\frac{1+\rho}{1+\rho/2}=-U\frac{\rho/2}{1+\rho/2}.$$

With a tangent taken at $U=20$ V, this long-contact estimate is −5.5 V for the 10 µm channel and −0.7 V for the 100 µm channel; the factor $\coth(d/L_T)$, neglected in (7), makes these displacements 5 to 6 % larger. Such thresholds would not give equal overdrive. In this model $\rho\propto U^{1/2}$, so the displacement falls as $U^{3/2}$ near the onset of conduction, where the tangent is safer. In a real film, traps may blur that onset. These displacements also assume constant mobility. If $\mu\propto U^\gamma$, the tangent acquires a displacement of the opposite sign, $+U\gamma/(1+\gamma)$ in the absence of contacts, which falls only linearly with $U$ and can outweigh the contact term. A threshold error common to all devices is less harmful: the line remains valid at the actual overdrive, but the mobility is calculated with the wrong $U$.

Changing the overdrive itself shows how the contacts respond to the gate. Between $U=10$ and 30 V, with $r_c$ held fixed, $R_{\rm sh}$ falls by a factor of 3, from 2.896 to 0.965 MΩ per square. $R_C$ falls from 15.24 to 9.01 kΩ, a factor of 1.69. The long-contact law would give $\sqrt3=1.73$. The difference is the factor $\coth(d/L_T)$ in (4), because $L_T$ grows from 2.63 to 4.55 µm. A gate-dependent $R_C$ thus does not by itself imply a gate-dependent interface.

Constant mobility is not essential to the line. If $\mu\propto U^\gamma$, the sheet conductance is $1/R_{\rm sh}=\mu(U)CU\propto U^{1+\gamma}$, and extraction at one small-bias overdrive proceeds as before. Equation (3) returns $\mu(U)$, whereas differentiation gives

$$\frac1C\frac{d(1/R_{\rm sh})}{dU}=(1+\gamma)\mu(U).$$

For $\gamma=0.5$ the differential value is 1.5 times the mobility at that overdrive.

The drain bias must be small for the contacts as well as for the channel. For the channel, $V_D=2$ V at $V_G-V_T=20$ V means $U=19$ V, and the extracted sheet resistance is higher by a factor $20/19=1.053$. Contacts limited by an injection barrier can be more restrictive. Model them as two opposed diodes with fixed saturation current $I_s$, and let $j=I/I_s$. The source, in reverse bias, obeys $j=1-e^{-v_s/V_t}$; the drain, in forward bias, obeys $j=e^{v_d/V_t}-1$, with $V_t=k_BT/e$. Solving for the voltages and adding them,

$$v_s+v_d=V_t\ln\frac{1+j}{1-j}=2V_t\,{\rm artanh}\,j\approx2V_t\left(j+\frac{j^3}{3}\right).$$

The low-current resistance is $2V_t/I_s$, and the first relative correction is $j^2/3$. It is largest in the shortest device, which carries the most current, so the line bends. If the low-current resistance is set to 10.86 kΩ, with $V_t=25.85$ mV, the fitted $R_C$ is 11.34 kΩ at $V_D=0.05$ V, 4 % too high. At 0.20 V it is 23.2 kΩ, more than double the low-current value, although the drain bias is still only 1 % of the overdrive. These figures belong to ideal diodes with a hard current limit; field lowering of the barrier or an ideality factor above one softens the effect. Repeating the extraction at half the drain bias is a practical check for such curvature.

The example's parameters are rough typical values for small-molecule transistors. The 2 V threshold trend was chosen to make its effect plain. Real devices also depart from identical films. An independent 3 % spread in the channel mobility, with the contact resistances held equal, gives the fitted $R_C$ a standard error of 1.29 kΩ, or 12 %, through (6). If every channel is 0.5 µm longer than assumed, the slope is unchanged but the intercept rises by $1.448\times0.5=0.724$ kΩ, or 7 %. With an activation energy of 0.1 eV, the mobility changes by 1.3 % per kelvin, so the devices should share one temperature. The largest gate field, 2.3 MV/cm, is moderate for a good oxide but could be too high for a weaker dielectric. These estimates concern the example's conditions; the numerical output below gives the remaining values.

## Table of computed values

```
Mobility input: 1.00 cm2/Vs
Dielectric: 100 nm, relative permittivity 3.9
Gate capacitance: 34.53 nF/cm2
Width 1000 um, overlap 10 um
Specific contact resistance input: 0.200 ohm cm2
Mid-channel overdrive 20.0 V, drain bias 0.050 V
Temperature 300 K, thermal voltage 25.85 mV
L (um), VT (V), VG (V), I (uA), R (kohm), apparent mobility (cm2/Vs)
10, 1.0, 21.025, 1.9730, 25.342, 0.571
20, 1.4, 21.425, 1.2556, 39.822, 0.727
40, 1.8, 21.825, 0.7269, 68.781, 0.842
60, 2.2, 22.225, 0.5116, 97.740, 0.889
80, 2.6, 22.625, 0.3946, 126.699, 0.914
100, 3.0, 23.025, 0.3212, 155.658, 0.930
Line slope: 1.4480 kohm/um
Extracted sheet resistance: 1.4480 Mohm/square
Extracted total contact resistance: 10.862 kohm
Width-normalised total contact resistance: 1086.2 ohm cm
Length-axis intercept magnitude L0: 7.502 um
Extracted transfer length: 3.717 um
Extracted specific contact resistance: 0.2000 ohm cm2
Extracted mobility: 1.0000 cm2/Vs
Current injected within one transfer length: 64.3 %
U (V), R_sh (Mohm/square), R_C (kohm), L_T (um)
10, 2.8959, 15.236, 2.628
20, 1.4480, 10.862, 3.717
30, 0.9653, 9.008, 4.552
Common-VG fit: mean overdrive 20.0 V
Common-VG sheet resistance: 1.5421 Mohm/square
Common-VG contact resistance: 7.663 kohm
Common-VG contact error: -29.4 %
Sheet ratio, VD=2 V at VG-VT=20 V: 1.0526
Differential/true mobility for gamma=0.5: 1.500
R_C shift for 0.5 um length offset: 0.724 kohm
R_C standard error for 3 % mobility spread: 1.288 kohm
Drop at one contact, shortest device: 10.72 mV
Barrier-contact fit, VD=0.05 V: 11.338 kohm
Barrier-contact fit, VD=0.20 V: 23.225 kohm
Largest gate field: 2.30 MV/cm
Tunnel exponent (2 eV barrier, free mass): 84
Carrier density: 4.31e+12 cm^-2
Site filling at 0.5 nm2 per site: 2.2 %
Largest mean lateral field: 50 V/cm
Heating in shortest channel, upper bound: 0.99 mW/cm2
Mobility change at 0.1 eV activation: 1.29 %/K
```
